# Root-mean-square current and the peak temperature of a pulsed line: a numerical check

```python
# Result under test: the rms current fixes the mean rise of a pulsed metal line
# (constant resistance), but not its peak rise. For rectangular pulses
#   peak = R*P*(1-exp(-t_on/tau))/(1-exp(-period/tau)),  tau = R*C,
# R: thermal resistance times area, C: heat capacity per area,
# P: Joule heat per area during the pulse, t_on: pulse width.
# At fixed rms current the peak grows with t_on if the duty is fixed, and falls
# with t_on if the period is fixed. With electrical resistance proportional to
# 1+alpha*rise the heating rate constant becomes (1-alpha*R*P)/tau.
# Rises are measured from the silicon surface. SI units inside, others in print.
import numpy as np
from scipy.constants import mu_0
from scipy.integrate import solve_ivp, quad
from scipy.linalg import eigh, expm, solve_banded
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve

us = 1e-6
# Rough typical values: copper power line on silicon dioxide over silicon
width, thick, oxide, length = 10e-6, 2e-6, 1e-6, 1e-3
rho, alpha, T_silicon = 2.1e-8, 0.0032, 350.0
c_metal, k_metal = 3.5e6, 380.0
c_oxide, k_oxide = 1.65e6, 1.4
r_good, r_poor = 2e-8, 2e-7
k_silicon, wafer = 120.0, 300e-6
h_air = 10.0
I_rms, duty = 0.25, 0.1

R_oxide = oxide / k_oxide
R = R_oxide + r_good
C_metal, C_oxide = c_metal * thick, c_oxide * oxide
C = C_metal + C_oxide / 3 * (R_oxide / R) ** 2
tau = R * C


def heat(current):
    return current**2 * rho / (width**2 * thick)


def pulse_state(P, t_on, period, a):
    """Peak, lowest and mean rise in the periodic state (closed form)."""
    rate = (1 - a * R * P) / tau
    total = rate * t_on + (period - t_on) / tau
    peak = P / C * (-np.expm1(-rate * t_on) / rate) / (-np.expm1(-total))
    low = peak * np.exp(-(period - t_on) / tau)
    area_off = tau * (peak - low)
    area_on = (R * P * t_on - area_off) / (1 - a * R * P)
    return peak, low, (area_on + area_off) / period


def integrate_cycle(start, P, t_on, period, a):
    """Direct integration of the heat balance; time in units of tau."""
    def segment(y0, power, duration):
        def rhs(u, y):
            return [tau / C * (power * (1 + a * y[0]) - y[0] / R), y[0]]
        return solve_ivp(rhs, (0, duration / tau), y0, rtol=1e-9,
                         atol=1e-10).y[:, -1]
    top = segment([start, 0.0], P, t_on)
    end = segment(top, 0.0, period - t_on)
    return top[0], end[0], end[1] * tau / period


# Closed form against direct integration from a cold start
P_duty = heat(I_rms / np.sqrt(duty))
for a in (0.0, alpha):
    for t_on, period, P, cycles in ((2*us, 20*us, P_duty, 10),
                                   (0.5*us, 5*us, P_duty, 35),
                                   (0.5*us, 50*us, heat(I_rms * 10), 5)):
        end = 0.0
        for _ in range(cycles):
            top, end, mean = integrate_cycle(end, P, t_on, period, a)
        assert np.allclose((top, end, mean), pulse_state(P, t_on, period, a),
                           rtol=1e-5, atol=1e-6)
        if a == 0:
            assert abs(mean / (R * heat(I_rms)) - 1) < 1e-5

# Single RC element, given period: growth of a disturbance per cycle depends on
# the mean power only. With distributed oxide storage it also depends on the duty
for strength in (0.9, 1.1):
    for d in (0.1, 0.5):
        P = strength / (alpha * R * d)
        ends = [integrate_cycle(x, P, d * tau, tau, alpha)[1] for x in (0., 1.)]
        factor = ends[1] - ends[0]
        assert abs(factor - np.exp(-(1 - strength))) < 1e-4
        assert (factor < 1) == (strength < 1)

# Single RC element: bound on the peak for arbitrary periodic heating of given
# mean. With distributed oxide storage, narrow pulses can exceed it
rng = np.random.default_rng(4)


def peak_over_mean(power, s):
    decay = np.exp(-s / len(power))
    x = 0.0
    for p in power:
        x = x * decay + p * (1 - decay)
    x /= 1 - np.exp(-s)
    highest = x
    for p in power:
        x = x * decay + p * (1 - decay)
        highest = max(highest, x)
    return highest / np.mean(power)


for s in (0.1, 1.0, 5.0):
    bound = s / (1 - np.exp(-s))
    for _ in range(20):
        ratio = peak_over_mean(rng.random(200) ** rng.integers(1, 30), s)
        assert 1 - 1e-9 <= ratio <= bound * (1 + 1e-9)
    spike = np.zeros(4000)
    spike[100] = 1.0
    assert abs(peak_over_mean(spike, s) / bound - 1) < 2e-3


# Distributed oxide: metal node plus oxide cells, constant resistance
def slab(interface, n=40):
    dx = oxide / n
    cap = np.r_[C_metal, np.full(n, c_oxide * dx)]
    link = np.r_[1 / (interface + dx / (2 * k_oxide)),
                 np.full(n - 1, k_oxide / dx), 2 * k_oxide / dx]
    G = np.diag(link + np.r_[0, link[:-1]])
    G -= np.diag(link[:-1], 1) + np.diag(link[:-1], -1)
    return cap, G


def slab_modes(interface):
    cap, G = slab(interface)
    root = np.sqrt(cap)
    rates, vec = eigh(G / np.outer(root, root))
    return vec[0] ** 2 / (cap[0] * rates), rates


def slab_peak(P, t_on, period, modes):
    gain, rates = modes
    return P * np.sum(gain * np.expm1(-rates * t_on) / np.expm1(-rates * period))


good, poor = slab_modes(r_good), slab_modes(r_poor)
assert abs(good[0].sum() / R - 1) < 1e-8
assert abs(np.sum(good[0] / good[1]) / good[0].sum() / tau - 1) < 1e-3
cap, G = slab(r_good)
A, unit = -G / cap[:, None], np.eye(len(cap))
on, off = expm(A * 2 * us), expm(A * 18 * us)
steady = np.linalg.solve(G, P_duty * unit[0])
direct = np.linalg.solve(unit - on @ off, (unit - on) @ steady)[0]
assert abs(direct / slab_peak(P_duty, 2*us, 20*us, good) - 1) < 1e-6


# Tables at one and the same rms current
def table(cases):
    rows = []
    for t_on, period in cases:
        current = I_rms * np.sqrt(period / t_on)
        P = heat(current)
        rows.append((t_on / us, period / us, current,
                     pulse_state(P, t_on, period, 0.0)[0],
                     *pulse_state(P, t_on, period, alpha),
                     slab_peak(P, t_on, period, good)))
    return np.array(rows)


fixed_duty = table([(t * us, t * us / duty) for t in (.05, .2, .5, 2, 5, 20, 100)])
fixed_period = table([(t * us, 50 * us) for t in (0.5, 1, 5, 20, 50)])
for column in (3, 4, 7):
    assert np.all(np.diff(fixed_duty[:, column]) > 0)
    assert np.all(np.diff(fixed_period[:, column]) < 0)
mean_linear = R * heat(I_rms)
assert 0 < fixed_duty[0, 3] / mean_linear - 1 < 0.05
assert abs(fixed_duty[-1, 3] * duty / mean_linear - 1) < 1e-6
both = np.vstack((fixed_duty, fixed_period))
slab_error = np.max(np.abs(both[:, 7] / both[:, 3] - 1))
# A single C overstates the short-time storage by at most C/C_metal-1, about 7 %
assert slab_error < 0.08

period_10 = brentq(lambda T: pulse_state(P_duty, duty * T, T, 0.0)[0]
                   / mean_linear - 1.1, 1e-3 * tau, 10 * tau)

# Poor against good interface, same current in each comparison
P_short = heat(I_rms * 10)
change_short = (slab_peak(P_short, .5*us, 50*us, poor)
                / slab_peak(P_short, .5*us, 50*us, good) - 1)
change_long = (slab_peak(P_duty, 100*us, 1000*us, poor)
               / slab_peak(P_duty, 100*us, 1000*us, good) - 1)
assert abs(change_long - ((R_oxide + r_poor) / R - 1)) < 0.01
assert abs(change_short) < 0.08 < change_long


# Neglected: sideways spreading in the oxide at each edge of a line lying bare
# on the oxide (a line embedded in dielectric spreads its heat more)
def edge_width(n):
    """Extra effective width per edge, in oxide thicknesses."""
    nx, ny = 6 * n, n

    def chain(m):
        main = np.full(m, 2.0)
        main[[0, -1]] = 1.0
        return diags([main, -np.ones(m - 1), -np.ones(m - 1)], [0, 1, -1])
    wall, source = np.zeros((nx, ny)), np.zeros((nx, ny))
    wall[:, 0] += 2
    wall[:3 * n, -1] += 2
    source[:3 * n, -1] = 2
    M = kron(chain(nx), identity(ny)) + kron(identity(nx), chain(ny))
    x = spsolve((M + diags(wall.ravel())).tocsc(), source.ravel()).reshape(nx, ny)
    return 2 * np.sum(1 - x[:3 * n, -1]) / n * n - 3 if n == 1 else \
        2 * np.sum(1 - x[:3 * n, -1]) - 3


edge = 2 * edge_width(40) - edge_width(20)
assert abs(edge - 2 * np.log(2) / np.pi) < 0.01
edge_share = 2 * edge * oxide / width

# Neglected: warming of the silicon, averaged over the line width; steady upper
# estimate for the longest pulse, cold wafer back
R_silicon = quad(lambda x: -2 * (width - x) / width**2
                 * np.log(np.tanh(np.pi * x / (4 * wafer))),
                 0, width)[0] / (np.pi * k_silicon)
q = (np.arange(200000) + 0.5) * np.pi / wafer
mode_sum = np.sum(2 * (q * width + np.expm1(-q * width))
                  / (q * width)**2 / (k_silicon * wafer * q))
assert abs(R_silicon / mode_sum - 1) < 1e-3
hot_power = P_duty * (1 + alpha * fixed_duty[-1, 4])
silicon_rise = hot_power * width * R_silicon

# Neglected: conduction along the line to cold ends
healing = np.sqrt(k_metal * thick * R)
n = 801
step = 4 * healing / (n + 1)
band = np.zeros((3, n))
band[0, 1:] = band[2, :-1] = -k_metal * thick / step**2
band[1] = 2 * k_metal * thick / step**2 + 1 / R
middle = solve_banded((1, 1), band, np.full(n, P_duty))[n // 2]
assert abs(middle / (P_duty * R) - (1 - 1 / np.cosh(2))) < 1e-4
end_effect = 1 / np.cosh(length / (2 * healing))
skin = np.sqrt(rho / (np.pi * mu_0 / (fixed_duty[0, 0] * us)))

print("Rough typical inputs: copper line on silicon dioxide over silicon")
print(f"width, thickness, oxide: {width/us:.0f}, {thick/us:.0f}, {oxide/us:.0f} um")
print(f"line length {length*1e3:.0f} mm, wafer {wafer/us:.0f} um")
print(f"silicon surface temperature {T_silicon:.0f} K")
print(f"resistivity {rho*1e8:.1f} uohm cm, alpha {alpha:.4f} 1/K")
print(f"heat capacity Cu, oxide: {c_metal/1e6:.2f}, {c_oxide/1e6:.2f} J/(cm3 K)")
print(f"conductivity Cu, oxide, Si: {k_metal:.0f}, {k_oxide:.1f}, "
      f"{k_silicon:.0f} W/(m K)")
print(f"interface good, poor: {r_good:.1e}, {r_poor:.1e} m2 K/W")
print(f"rms current {I_rms:.2f} A, rms density "
      f"{I_rms/(width*thick)/1e10:.2f} MA/cm2")
print("Thermal model")
print(f"R oxide {R_oxide:.3e}, R total {R:.3e} m2 K/W")
print(f"C metal {C_metal:.2f}, C oxide {C_oxide:.2f}, C effective {C:.2f} J/(m2 K)")
print(f"relaxation time tau {tau/us:.2f} us")
print(f"mean rise, constant resistance {mean_linear:.2f} K")
print(f"heat during pulse at duty {duty:.1f}: {P_duty/1e7:.2f} kW/cm2")
print(f"alpha*R*P mean {alpha*mean_linear:.4f}, in pulse {alpha*R*P_duty:.3f}")
header = "t_on us | period us | I A | peak const | peak, low, mean feedback | slab K"
for title, rows in ((f"Fixed rms current and duty {duty:.1f}", fixed_duty),
                    ("Fixed rms current and period", fixed_period)):
    print(title)
    print(header)
    for r in rows:
        print(f"{r[0]:7.2f} {r[1]:8.1f} {r[2]:6.3f} {r[3]:7.2f} "
              f"{r[4]:7.2f} {r[5]:6.2f} {r[6]:6.2f} {r[7]:7.2f}")
print(f"hottest line temperature, fixed duty {T_silicon+fixed_duty[-1,4]:.1f} K")
print(f"peak 10 % above mean: period {period_10/us:.2f} us = "
      f"{period_10/tau:.3f} tau")
print(f"pulse width there {duty*period_10/us:.3f} us = {duty*period_10/tau:.4f} tau")
print(f"poor interface, 0.5 us pulse every 50 us: peak {100*change_short:+.1f} %")
print(f"poor interface, 100 us pulse every 1000 us: peak {100*change_long:+.1f} %")
print("Sizes of neglected effects")
print(f"distributed oxide: tabulated peak const differs by at most {100*slab_error:.1f} %")
print(f"edge spreading, bare line: heat-flow width grows by {100*edge_share:.1f} %")
print(f"mean silicon rise under line, longest pulse held forever: {silicon_rise:.1f} K")
print(f"difference across copper thickness, longest pulse: {hot_power*thick/(2*k_metal):.2f} K")
print(f"healing length {healing/us:.1f} um, end effect at middle {end_effect:.1e}")
print(f"air cooling relative to oxide path: {h_air*R:.1e}")
print(f"skin depth at 1/(shortest pulse): {skin/us:.1f} um")
print("all tests passed")
```

Running it gives:

```
Rough typical inputs: copper line on silicon dioxide over silicon
width, thickness, oxide: 10, 2, 1 um
line length 1 mm, wafer 300 um
silicon surface temperature 350 K
resistivity 2.1 uohm cm, alpha 0.0032 1/K
heat capacity Cu, oxide: 3.50, 1.65 J/(cm3 K)
conductivity Cu, oxide, Si: 380, 1.4, 120 W/(m K)
interface good, poor: 2.0e-08, 2.0e-07 m2 K/W
rms current 0.25 A, rms density 1.25 MA/cm2
Thermal model
R oxide 7.143e-07, R total 7.343e-07 m2 K/W
C metal 7.00, C oxide 1.65, C effective 7.52 J/(m2 K)
relaxation time tau 5.52 us
mean rise, constant resistance 4.82 K
heat during pulse at duty 0.1: 6.56 kW/cm2
alpha*R*P mean 0.0154, in pulse 0.154
Fixed rms current and duty 0.1
t_on us | period us | I A | peak const | peak, low, mean feedback | slab K
   0.05      0.5  0.791    5.02    5.10   4.70   4.89    5.03
   0.20      2.0  0.791    5.64    5.73   4.14   4.89    5.68
   0.50      5.0  0.791    7.00    7.12   3.15   4.90    7.05
   2.00     20.0  0.791   15.04   15.47   0.59   4.95   15.07
   5.00     50.0  0.791   28.71   30.49   0.01   5.08   28.71
  20.00    200.0  0.791   46.90   54.31   0.00   5.42   46.90
 100.00   1000.0  0.791   48.19   56.97   0.00   5.64   48.19
Fixed rms current and period
t_on us | period us | I A | peak const | peak, low, mean feedback | slab K
   0.50     50.0  2.500   41.72   44.73   0.01   5.16   42.18
   1.00     50.0  1.768   39.91   42.74   0.01   5.15   40.11
   5.00     50.0  0.791   28.71   30.49   0.01   5.08   28.71
  20.00     50.0  0.395   11.73   12.15   0.05   4.96   11.73
  50.00     50.0  0.250    4.82    4.89   4.89   4.89    4.82
hottest line temperature, fixed duty 407.0 K
peak 10 % above mean: period 1.19 us = 0.216 tau
pulse width there 0.119 us = 0.0216 tau
poor interface, 0.5 us pulse every 50 us: peak +3.6 %
poor interface, 100 us pulse every 1000 us: peak +24.5 %
Sizes of neglected effects
distributed oxide: tabulated peak const differs by at most 1.1 %
edge spreading, bare line: heat-flow width grows by 8.8 %
mean silicon rise under line, longest pulse held forever: 10.6 K
difference across copper thickness, longest pulse: 0.20 K
healing length 23.6 um, end effect at middle 1.3e-09
air cooling relative to oxide path: 7.3e-06
skin depth at 1/(shortest pulse): 16.3 um
all tests passed
```
